# Appendix A. Polynomial states of the planar Coulomb problem in a magnetic field

## Premises and conventions

An electron of charge $-e$ and mass $m_e$ and a hole of charge $+e$ and mass $m_h$ move in the plane $z=0$. Their separation is $\boldsymbol\rho=\mathbf r_e-\mathbf r_h$, with polar coordinates $(\rho,\varphi)$. The results hold under four premises.

1. The motion is two-dimensional, both dispersions are isotropic and parabolic, and spin is omitted. Energies are measured from that of a non-interacting pair at rest in zero field.
2. The interaction is $-Ze^2/(4\pi\varepsilon_0\varepsilon\rho)$, with a constant relative permittivity $\varepsilon$. The exciton has $Z=1$. A general $Z>0$ is kept so that the result also covers an electron bound to a fixed charge $Ze$.
3. The field is uniform, $\mathbf B=B\hat{\mathbf z}$ with $B>0$, and the gauge is $\mathbf A(\mathbf r)=\tfrac12\mathbf B\times\mathbf r$.
4. The wave function of the relative motion is single-valued, bounded and square integrable.

The Hamiltonian is

$$
H=\frac{[\mathbf p_e+e\mathbf A(\mathbf r_e)]^2}{2m_e}+\frac{[\mathbf p_h-e\mathbf A(\mathbf r_h)]^2}{2m_h}-\frac{Ze^2}{4\pi\varepsilon_0\varepsilon\rho}. \tag{A1}
$$

## Reduction at zero momentum

Define the pseudomomentum

$$
\mathbf K=[\mathbf p_e-e\mathbf A(\mathbf r_e)]+[\mathbf p_h+e\mathbf A(\mathbf r_h)].
$$

Each bracket commutes with both kinetic momenta in (A1), and their sum commutes with any function of $\boldsymbol\rho$, so $\mathbf K$ is conserved. The commutator of the $x$ and $y$ components is $i\hbar eB$ for the first bracket and $-i\hbar eB$ for the second. Hence $[K_x,K_y]=0$, and both components can be fixed together. Zero momentum means $\mathbf K\Psi=0$.

Write

$$
\Psi=\exp(i\chi)\,\psi,\qquad \chi=\frac{eB}{2\hbar}(x_ey_h-y_ex_h).
$$

Since $\hbar\nabla_e\chi=-e\mathbf A(\mathbf r_h)$ and $\hbar\nabla_h\chi=e\mathbf A(\mathbf r_e)$, we have $\mathbf K\Psi=\exp(i\chi)(\mathbf p_e+\mathbf p_h)\psi$. Zero momentum therefore requires $\psi$ to be a function of $\boldsymbol\rho$ alone. On such a function the kinetic momenta of the electron and the hole act as $\mathbf p+e\mathbf A(\boldsymbol\rho)$ and $-\mathbf p+e\mathbf A(\boldsymbol\rho)$, where $\mathbf p=-i\hbar\nabla_{\boldsymbol\rho}$. Expanding their squares with $\mathbf A\cdot\mathbf p=BL_z/2$ and $A^2=B^2\rho^2/4$ gives

$$
H_{\rm rel}=\frac{p^2}{2\mu}+\sigma\omega_LL_z+\frac12\mu\omega_L^2\rho^2-\frac{Ze^2}{4\pi\varepsilon_0\varepsilon\rho},
$$

with

$$
\mu=\frac{m_em_h}{m_e+m_h},\qquad \sigma=\frac{m_h-m_e}{m_h+m_e},\qquad \omega_L=\frac{eB}{2\mu}.
$$

We measure lengths, energies and fields in the units

$$
a^*=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{\mu e^2},\qquad E^*=\frac{\hbar^2}{\mu a^{*2}},\qquad B^*=\frac{\hbar}{ea^{*2}}, \tag{A2}
$$

and frequencies in $E^*/\hbar$, keeping the same letters for the scaled quantities. Then $\omega_L=B/2$ and

$$
H_{\rm rel}=-\frac12\nabla^2-i\sigma\omega_L\frac{\partial}{\partial\varphi}+\frac12\omega_L^2\rho^2-\frac Z\rho. \tag{A3}
$$

In the limit $m_h\to\infty$ one has $\sigma=1$, and (A3) describes an electron in the field of a fixed centre. If also $\varepsilon=1$ and $m_e$ is the free-electron mass, the units (A2) are Hartree atomic units.

## Radial equation and recurrence

The operator (A3) commutes with $L_z$, so we set $\psi=\exp(im\varphi)R$, where single-valuedness makes $m$ an integer. Introduce

$$
s=|m|,\qquad x=\sqrt{\omega_L}\,\rho,\qquad g=\frac{2Z}{\sqrt{\omega_L}}.
$$

With primes denoting derivatives in $x$, the eigenvalue equation becomes

$$
-\frac12\left(R''+\frac{R'}{x}-\frac{s^2}{x^2}R\right)+\left(\frac{x^2}{2}-\frac{g}{2x}\right)R=\left(\frac{E}{\omega_L}-\sigma m\right)R. \tag{A4}
$$

The function $u=x^s\exp(-x^2/2)$ satisfies

$$
\frac{u'}{u}=\frac sx-x,\qquad u''+\frac{u'}{x}-\frac{s^2}{x^2}u-x^2u=-2(s+1)u.
$$

Substituting $R=uf$ in (A4) and using these two relations gives the biconfluent Heun equation

$$
xf''+(2s+1-2x^2)f'+(g+2\nu x)f=0,\qquad \nu=\frac{E}{\omega_L}-\sigma m-s-1. \tag{A5}
$$

The origin is a regular singular point with exponents $0$ and $-2s$. The second solution behaves as $x^{-2s}$ for $s>0$ and as $\ln x$ for $s=0$. It makes $R$ unbounded and is excluded by premise 4. The admissible solution is thus a power series $f=\sum_{k\ge0}a_kx^k$, which converges for all $x$ because (A5) has no other finite singular point. Setting the coefficient of $x^k$ in (A5) to zero gives

$$
(k+1)(k+2s+1)\,a_{k+1}+g\,a_k+2(\nu-k+1)\,a_{k-1}=0, \tag{A6}
$$

with $a_{-1}=0$ and the normalisation $a_0=1$.

## Termination of the series

We call a state polynomial of degree $N$ if $a_N\ne0$ and all later coefficients vanish. For such a state, (A6) at $k=N+1$ reads $2(\nu-N)a_N=0$. Two conditions are therefore necessary:

$$
\nu=N,\qquad a_{N+1}=0.
$$

They are also sufficient. Together they give $a_{N+2}=0$, and two consecutive zeros make all later coefficients vanish. Moreover $a_N\neq0$, since otherwise (A6), run downwards from $k=N$, would give $a_0=0$. The Gaussian factor in $u$ makes the resulting state square integrable.

The first condition fixes the energy:

$$
\boxed{E=\omega_L\,(N+1+|m|+\sigma m)} \tag{A7}
$$

For a fixed centre this is $E=\omega_L(N+1+|m|+m)$.

The second condition fixes the field. Put $\nu=N$ and write

$$
a_k=\frac{(-1)^kD_k(g)}{k!\,(2s+1)_k},
$$

where $(2s+1)_k=(2s+1)(2s+2)\cdots(2s+k)$ and $(2s+1)_0=1$. Then (A6) becomes

$$
D_{k+1}=gD_k-b_kD_{k-1},\qquad b_k=2k(k+2s)(N-k+1), \tag{A8}
$$

with $D_0=1$ and $D_1=g$. A polynomial state of degree $N$ exists if and only if

$$
D_{N+1}(g)=0,\qquad \omega_L=\frac{4Z^2}{g^2},\qquad g>0. \tag{A9}
$$

Neither $\sigma$ nor the sign of $m$ enters (A8), so the states $m$ and $-m$ become polynomial at the same fields.

To count these fields, let $J$ be the real symmetric tridiagonal matrix of order $N+1$ with zero diagonal and off-diagonal elements $\sqrt{b_1},\dots,\sqrt{b_N}$, all of which are positive. Expanding the leading minors of $g-J$ along their last row reproduces (A8), so $D_{N+1}(g)=\det(g-J)$ and its roots are real. They are simple, because an eigenvector of $J$ is determined by its first component. Order them as $g_0<g_1<\dots<g_N$.

Induction on (A8) gives $D_k(-g)=(-1)^kD_k(g)$, whence $g_{N-j}=-g_j$. The root $g_j$ is therefore positive for $j>N/2$, and there are $\lfloor(N+1)/2\rfloor$ special fields for each $N$ and $m$.

## The lowest degrees

For $N=0$ the condition is $g=0$, which has no solution with $Z>0$.

For $N=1$ we have $b_1=2(2s+1)$ and $D_2=g^2-2(2s+1)$. Inserting the positive root in (A9), and using $a_1x=-gx/(2s+1)$ with $gx=2Z\rho$, gives

$$
\boxed{\omega_L=\frac{2Z^2}{2|m|+1}},\qquad f=1-\frac{2Z\rho}{2s+1}. \tag{A10}
$$

This state has one radial node, at $\rho=(2s+1)/(2Z)$.

For $N=2$ we have $b_1=4(2s+1)$ and $b_2=8(s+1)$, so that

$$
D_3=g(g^2-b_1-b_2)=g\,[g^2-4(4s+3)].
$$

At the positive root $D_2=g^2-b_1=b_2$, and hence $a_2=2/(2s+1)$. The field and the polynomial are

$$
\boxed{\omega_L=\frac{Z^2}{4|m|+3}},\qquad f=1-\frac{2Z\rho}{2s+1}+\frac{2Z^2\rho^2}{(2s+1)(4s+3)}. \tag{A11}
$$

This state has two radial nodes, at $\rho=\left(4s+3\pm\sqrt{4s+3}\right)/(2Z)$.

For $N=3$ the coefficients are $b_1=6(2s+1)$, $b_2=16(s+1)$ and $b_3=6(2s+3)$. The recurrence gives

$$
D_4=g^4-40(s+1)g^2+36(2s+1)(2s+3).
$$

Solving this quadratic in $g^2$ yields two fields,

$$
\omega_L=\frac{2Z^2}{10(s+1)\pm\sqrt{64(s+1)^2+9}}.
$$

## Position of the polynomial states in the spectrum

The potential in (A4) grows without bound at large $x$, so the spectrum at fixed $m$ is discrete. By Sturm's oscillation theorem its levels are labelled, in ascending order, by the number $n_r=0,1,2,\dots$ of radial nodes. We now show that the polynomial $f_j$ belonging to the root $g_j$ has $n_r=j$.

With the weight $w=x^{2s+1}\exp(-x^2)$, equation (A5) at $\nu=N$ reads

$$
(wf_j')'+2Nwf_j+g_j\frac wx f_j=0.
$$

Combining the equations for $j$ and $j+1$ gives

$$
W'=(g_{j+1}-g_j)\frac wx f_jf_{j+1},\qquad W=w\,(f_j'f_{j+1}-f_jf_{j+1}').
$$

The positive zeros of $f_j$ divide the half-line into intervals. Suppose that $f_{j+1}$ has no zero inside one of them, and choose the signs so that both functions are positive there. Then $W$ increases strictly across the interval.

On the other hand, $W$ vanishes at $x=0$ and at infinity. At a zero of $f_j$ it equals $wf_j'f_{j+1}$, which is non-negative at a left end and non-positive at a right end. Thus $W$ cannot increase across the interval, and the supposition is false.

Every interval therefore contains a zero of $f_{j+1}$, which has at least one more positive zero than $f_j$. The $N+1$ polynomials have strictly increasing node counts, and none can have more than $N$ zeros. The counts must be $0,1,\dots,N$, which proves $n_r=j$.

Since attraction requires $j>N/2$, the allowed degrees for a given level are

$$
n_r\le N\le 2n_r-1.
$$

The level with $n_r$ nodes is thus polynomial at $n_r$ special fields, and the lowest level of each $m$ is polynomial at none. The states (A10) and (A11) are the first and second radial excitations.

The node count also gives the Coulomb shift. For $Z=0$ the coupling is $g=0$ at every field, and this is the middle root $j=N/2$ for even $N$. The non-interacting level with $n_r$ nodes therefore has $N=2n_r$ and the energy $E^{(0)}=\omega_L(2n_r+1+|m|+\sigma m)$. Subtracting this from (A7) at the same field gives

$$
\Delta E=E-E^{(0)}=-(2n_r-N)\,\omega_L. \tag{A12}
$$

The shift is $-\omega_L$ for the state (A10) and $-2\omega_L$ for the state (A11).

## Slope of a level at a special field

Let $\lambda(g)$ be an eigenvalue of the operator on the left of (A4), so that $E=\omega_L(\lambda+\sigma m)$. The level is non-degenerate at fixed $m$, and the Hellmann–Feynman theorem gives $d\lambda/dg=-\tfrac12\langle1/x\rangle$. With $dg/d\omega_L=-g/(2\omega_L)$ it follows that

$$
\frac{dE}{d\omega_L}=\frac{E}{\omega_L}+\frac g4\left\langle\frac1x\right\rangle. \tag{A13}
$$

The last term is positive. A level therefore crosses the straight line (A7) from below as the field passes through the special value.

For $N=1$ and $m=0$ we have $g=\sqrt2$ and $f=1-\sqrt2\,x$. The two Gaussian integrals needed are

$$
\int_0^\infty f^2\exp(-x^2)\,x\,dx=\frac{3-\sqrt{2\pi}}{2},\qquad \int_0^\infty f^2\exp(-x^2)\,dx=\sqrt\pi-\sqrt2.
$$

The second divided by the first is $\langle1/x\rangle$. With $E/\omega_L=2$, equation (A13) becomes

$$
\frac{dE}{d\omega_L}=\frac{10-3\sqrt{2\pi}}{6-2\sqrt{2\pi}}. \tag{A14}
$$

## Numerical illustration: magnetoexciton in a model InGaAs well

We represent an InGaAs well by a sheet of zero thickness with three assumed parameters: $m_e/m_0$ = 0.05, an in-plane hole mass $m_h/m_0$ = 0.2, and $\varepsilon$ = 14. Here $m_0$ is the free-electron mass. All numbers below are properties of this model.

The parameters give $\mu/m_0$ = 0.040 and $\sigma$ = 0.60. The units (A2) are $a^*$ = 18.5 nm, $E^*$ = 5.55 meV and $B^*$ = 1.92 T. For $Z=1$, equations (A10) and (A11) place the special fields at $4B^*/(2|m|+1)$ for $N=1$ and at $2B^*/(4|m|+3)$ for $N=2$. The energies follow from (A7) and the Coulomb shifts from (A12), each multiplied by $E^*$.

| $N$ | $m$ | $n_r$ | $B$ (T) | $E$ (meV) | $\Delta E$ (meV) |
|---|---|---|---|---|---|
| 1 | 0 | 1 | 7.68 | 22.2 | −11.1 |
| 1 | +1 | 1 | 2.56 | 13.3 | −3.70 |
| 1 | −1 | 1 | 2.56 | 8.89 | −3.70 |
| 2 | 0 | 2 | 1.28 | 5.55 | −3.70 |
| 2 | +1 | 2 | 0.548 | 3.65 | −1.59 |
| 2 | −1 | 2 | 0.548 | 2.70 | −1.59 |

The first row is the first radial excitation of the $m=0$ exciton. At 7.68 T its relative wave function is

$$
\psi\propto\left(1-\frac{2\rho}{a^*}\right)\exp\!\left(-\frac{\rho^2}{a^{*2}}\right),
$$

with a nodal circle of radius 9.26 nm. The attraction lowers this level from the non-interacting value $6E^*$ = 33.3 meV to $4E^*$ = 22.2 meV. Multiplying (A14) by $E^*/(2B^*)$ shows that the level rises there at 3.64 meV/T, crossing the line (A7), whose slope is 2.89 meV/T.